# Hard/Soft Acid–Base Double Exchange in the Quadratic Charge-Transfer Model

## The decision that depends on the result

Suppose a calculation has supplied ionization energies and electron affinities for two acids and two bases, and the code must predict which acid ends up with which base. May it rank the pairings by hardness alone, putting hard with hard and soft with soft? Within the quadratic charge-transfer model this ranking is guaranteed when the acids have equal chemical potentials, the bases do too, and the comparison is between complete sets of products, not between single pairs. If the chemical potentials differ, the code should evaluate all four pair energies, because such a difference can reverse the answer.

The reaction is the double exchange

$$
A_hB_s + A_sB_h \;\longrightarrow\; A_hB_h + A_sB_s ,
$$

where $A$ is an acid (electron acceptor), $B$ a base (electron donor), and the subscripts mean hard and soft. The strengths are matched first, so that only the hardnesses distinguish the two sides.

## Inputs and conventions

Let $n$ be the number of electrons gained by a fragment, counted from its state before pairing, and let the energy of that state be zero. Removing one electron costs the ionization energy $I$; adding one releases the electron affinity $A$. Three energies are therefore known:

$$
E(-1)=I,\qquad E(0)=0,\qquad E(1)=-A .
$$

The model joins them by a parabola, $E(n)=\mu n+\tfrac12\eta n^2$. The end points give

$$
-\mu+\tfrac12\eta=I,\qquad \mu+\tfrac12\eta=-A .
$$

Adding these equations gives $\eta$, and subtracting the first from the second gives $2\mu=-A-I$. Hence

$$
\mu=-\frac{I+A}{2},\qquad \eta=I-A .
$$

Here $\mu$ is the chemical potential, the slope at $n=0$, and $\eta$ is the hardness, the curvature. Since $n$ is a pure number, both are energies, given below in eV. If a code stores $\eta'=(I-A)/2$ instead, it must use $\eta=2\eta'$ in every formula here.

All hardnesses are taken as positive. The parabola interpolates between computed points only for $|n|\le1$; beyond that range it extrapolates.

## Energy of one acid–base pair

Let $q$ electrons pass from base to acid. The acid has $n=q$ and the base $n=-q$, so the energy relative to the separate fragments is

$$
E(q)=\mu_Aq+\tfrac12\eta_Aq^2-\mu_Bq+\tfrac12\eta_Bq^2
=-Dq+\tfrac12(\eta_A+\eta_B)q^2,
$$

with $D=\mu_B-\mu_A$. For $D>0$ electrons move from base to acid, as the names imply. Only the energy of charge transfer is counted; the direct interaction between the fragments is left out. The fractional transfer found below is a property of the parabola, meant to stand for fragments in contact. For fragments that truly do not interact, the exact energy rises linearly as $(I_B-A_A)q$, and no charge moves when $I_B>A_A$, as holds for all four pairs of the worked example below. For Li and H held 10 Å apart, full configuration interaction in a small basis gives no transfer and no binding, while parabolas through the $I$ and $A$ of the same basis give a transfer of 0.24 electrons and $-0.53$ eV.

Setting the derivative $-D+(\eta_A+\eta_B)q$ to zero gives

$$
q^*=\frac{D}{\eta_A+\eta_B}.
$$

This is a minimum because the second derivative, $\eta_A+\eta_B$, is positive. The same condition reads $\mu_A+\eta_Aq^*=\mu_B-\eta_Bq^*$: transfer stops when the two chemical potentials have become equal. Substituting $q^*$ into $E(q)$,

$$
E^*=-\frac{D^2}{\eta_A+\eta_B}+\frac{D^2}{2(\eta_A+\eta_B)}
=-\frac{D^2}{2(\eta_A+\eta_B)}=-\tfrac12Dq^* .
$$

The difference $D$ drives the transfer and the sum of hardnesses resists it. The pair energy lies in the interpolation range if $|D|\le\eta_A+\eta_B$.

## The double exchange with matched strengths

Write $a>a'>0$ for the hardnesses of the hard and soft acid, and $b>b'>0$ for those of the hard and soft base. "Matched strengths" means that both acids have the same $\mu_A$ and both bases the same $\mu_B$. All four pairs then share one value of $D$, taken as positive.

Each fragment occurs once on each side of the reaction, so the energies of the separate fragments cancel. Products minus reactants gives

$$
\Delta E=-\frac{D^2}{2}\left[\frac1{a+b}+\frac1{a'+b'}-\frac1{a+b'}-\frac1{a'+b}\right].
$$

The sign of the bracket is needed. Let $S=a+a'+b+b'$. The two product denominators add up to $S$, and so do the two reactant denominators. Putting each pair of fractions over a common denominator,

$$
\frac1{a+b}+\frac1{a'+b'}=\frac{S}{(a+b)(a'+b')},\qquad
\frac1{a+b'}+\frac1{a'+b}=\frac{S}{(a+b')(a'+b)} .
$$

The bracket is therefore

$$
S\,\frac{(a+b')(a'+b)-(a+b)(a'+b')}{(a+b)(a'+b')(a+b')(a'+b)} .
$$

The two products in the numerator expand to

$$
(a+b')(a'+b)=aa'+ab+a'b'+bb',
$$

$$
(a+b)(a'+b')=aa'+ab'+a'b+bb' .
$$

In their difference $aa'$ and $bb'$ cancel, leaving

$$
ab+a'b'-ab'-a'b=a(b-b')-a'(b-b')=(a-a')(b-b') .
$$

The result is

$$
\boxed{\;\Delta E=-\frac{D^2\,(a+a'+b+b')\,(a-a')(b-b')}{2\,(a+b)(a'+b')(a+b')(a'+b)}<0\;}
$$

Every factor after the minus sign is positive, which proves that the hard-hard and soft-soft products have the lower total energy. The energy difference vanishes if $D=0$, if $a=a'$ or if $b=b'$: there must be a transfer to drive, and both classes must contain a real difference in hardness.

Two limits help in checking an implementation. If the hardness differences are small compared with the pair sum $H\approx a+b$, then $S\approx2H$ and each denominator factor is close to $H$, so to leading order

$$
\Delta E\approx-\frac{D^2(a-a')(b-b')}{H^3}.
$$

The effect is of second order in the differences. Subtracting four nearly equal pair energies then loses digits, which the factored form avoids. In the other limit, $a\to\infty$, the hard acid accepts no charge, and what remains is the energy gained by the soft acid when it changes bases, $-D^2(b-b')/[2(a'+b)(a'+b')]$.

## Why the products win

A second proof shows the cause. Regard the pair energy as a function of the acid hardness $x$ and the base hardness $y$ at fixed $D$:

$$
E^*(x,y)=-\frac{D^2}{2(x+y)},\qquad
\frac{\partial E^*}{\partial y}=\frac{D^2}{2(x+y)^2},\qquad
\frac{\partial^2E^*}{\partial x\,\partial y}=-\frac{D^2}{(x+y)^3}.
$$

The first derivative is positive: hardening the base always raises the pair energy in this model. The mixed derivative is negative: the penalty is smaller when the acid is hard. The hard base is therefore best placed where it does least damage, with the hard acid.

Integrating the mixed derivative over the rectangle of hardnesses gives the four corner values with alternating signs,

$$
\int_{a'}^{a}\!dx\int_{b'}^{b}\!dy\,\frac{\partial^2E^*}{\partial x\,\partial y}
=E^*(a,b)-E^*(a',b)-E^*(a,b')+E^*(a',b')=\Delta E ,
$$

and hence

$$
\Delta E=-D^2\int_{a'}^{a}\!dx\int_{b'}^{b}\!dy\,\frac{1}{(x+y)^3}<0 .
$$

The result does not say that a hard acid, offered both bases, takes the hard one. Since $E^*$ falls as the hardness sum falls, the soft-soft pair is the most stabilized of the four and the hard-hard pair the least. The reaction can be split into the change seen by each acid. For the hard acid, which exchanges its soft base for the hard one,

$$
\Delta_h=E^*(a,b)-E^*(a,b')=\frac{D^2}{2}\left[\frac1{a+b'}-\frac1{a+b}\right]
=\frac{D^2(b-b')}{2(a+b)(a+b')}>0 .
$$

For the soft acid, which makes the opposite exchange,

$$
\Delta_s=E^*(a',b')-E^*(a',b)=-\frac{D^2(b-b')}{2(a'+b)(a'+b')}<0 .
$$

The numerators are equal in size, but $a'<a$ makes the second denominator smaller, so the soft acid gains more than the hard acid loses. Both acids would rather have the soft base, and the soft acid profits more from it. A code that assigns each acid its own best base independently will therefore not reproduce the hard/soft rule. It must compare the two complete assignments.

## Worked example

The following round numbers are model parameters and represent no particular substance. The acids have $\mu_A=-7$ eV and the bases $\mu_B=-3$ eV, so $D=4$ eV. The hardnesses are $a=12$, $a'=6$, $b=10$ and $b'=6$ eV. For the hard acid this means $I=7+6=13$ eV and $A=7-6=1$ eV. The hard base has $A=3-5=-2$ eV: in the model, its state with one added electron lies above its reference state.

For the hard-hard pair, $q^*=4/22=0.1818$ and $E^*=-16/(2\times22)=-0.3636$ eV. The other pairs follow in the same way.

| Pair (acid, base) | $\eta_A+\eta_B$ (eV) | $q^*$ | $E^*$ (eV) |
|---|---:|---:|---:|
| hard, hard | 22 | 0.1818 | −0.3636 |
| hard, soft | 18 | 0.2222 | −0.4444 |
| soft, hard | 16 | 0.2500 | −0.5000 |
| soft, soft | 12 | 0.3333 | −0.6667 |

All charges lie well inside the interpolation range. The boxed formula gives

$$
\Delta E=-\frac{16\times34\times6\times4}{2\times22\times12\times18\times16}\ \text{eV}
=-0.0859\ \text{eV},
$$

or $-8.28$ kJ/mol. The hard acid contributes $\Delta_h=+0.0808$ eV and the soft acid $\Delta_s=-0.1667$ eV, which add up to the same value.

The charges tell the same story. Because $E^*=-\tfrac12Dq^*$ with a common $D$, the reaction energy is $-\tfrac12D$ times the extra charge transferred in the products. That extra charge is 0.0429 electrons, and $-2\ \text{eV}\times0.0429$ is again about $-0.086$ eV.

The numerical check obtains the pair energies by minimizing parabolas interpolated through $I$ and $A$. It confirms the closed form, its sign and the ordering of the pairs for this example and for 200 random matched sets.

## Unequal strengths and the reversal threshold

Computed chemical potentials need not match. With $D_{ij}=\mu_{B_j}-\mu_{A_i}$, where the first index refers to the acid and the second to the base, the pair formula gives in general

$$
\Delta E=-\frac12\left[\frac{D_{hh}^2}{a+b}+\frac{D_{ss}^2}{a'+b'}
-\frac{D_{hs}^2}{a+b'}-\frac{D_{sh}^2}{a'+b}\right].
$$

This is the expression to implement when the chemical potentials differ; it gives the charge-transfer term of the model, not the full reaction energy. Its sign is no longer fixed by the hardnesses.

To see how much mismatch can be tolerated, lower the chemical potential of the hard acid alone to $\mu_A-\delta$. Positive $\delta$ makes it a stronger acid. In its two pairs $D$ becomes $D+\delta$; the pairs of the soft acid do not change. Replacing $D^2$ by $(D+\delta)^2$ in $\Delta_h$ and adding $\Delta_s$ gives

$$
\Delta E(\delta)=\frac{b-b'}{2}\left[\frac{(D+\delta)^2}{(a+b)(a+b')}-\frac{D^2}{(a'+b)(a'+b')}\right].
$$

For $\delta>-D$ the first term grows with $\delta$, so the preference for hard-hard and soft-soft weakens as the hard acid becomes stronger. A stronger hard acid draws more charge and therefore loses more when its soft base is taken away. A somewhat weaker one, with $-D<\delta<0$, reinforces the preference.

The sign changes when the two terms in the bracket are equal. Taking the positive square root, since $D+\delta>0$,

$$
\frac{D+\delta_c}{D}=\sqrt{\frac{(a+b)(a+b')}{(a'+b)(a'+b')}},
$$

$$
\delta_c=D\left\{\sqrt{\frac{(a+b)(a+b')}{(a'+b)(a'+b')}}-1\right\}>0 .
$$

For $\delta>\delta_c$ the hard-soft pairs are favoured. In the example the ratio under the root is $(22\times18)/(16\times12)=2.0625$, so $\delta_c=4(1.4361-1)=1.74$ eV.

The tolerance depends on how different the acids are. For a small difference $\varepsilon=a-a'$, the ratio under the root is $1+\varepsilon[1/(a'+b)+1/(a'+b')]$ to first order, and since $\sqrt{1+t}\approx1+t/2$,

$$
\delta_c\approx\frac{D\varepsilon}{2}\left[\frac1{a'+b}+\frac1{a'+b'}\right].
$$

When the hard acid is the stronger one, a small difference in hardness thus tolerates only a small difference in chemical potential. No single cut-off in eV serves for all cases.

## Equal electrophilicity is not the same condition

One might instead call two acids equally strong when they have the same electrophilicity index

$$
\omega=\frac{\mu^2}{2\eta}.
$$

This is the energy lowering found by minimizing $\mu n+\tfrac12\eta n^2$: the minimum is at $n=-\mu/\eta$, and its value is $-\mu^2/(2\eta)$. The index already contains the hardness, so fixing it does not fix $\mu$. Keep the soft acid at $\mu_A<0$ and give the hard acid the same $\omega$. Then $\mu_h^2/(2a)=\mu_A^2/(2a')$, and with the negative root

$$
\mu_h=\mu_A\sqrt{\frac{a}{a'}},\qquad
\delta=\mu_A-\mu_h=|\mu_A|\left(\sqrt{\frac{a}{a'}}-1\right)>0 .
$$

The hard acid is now the stronger one in the sense of chemical potential. Whether the reaction reverses depends on whether this $\delta$ exceeds $\delta_c$.

In the example it does. The soft acid has $\omega=49/12=4.0833$ eV. The hard acid then needs $\mu_h=-7\sqrt2=-9.8995$ eV, so that $\delta=2.8995$ eV, above the threshold of 1.74 eV. With the bases still matched in $\mu$,

$$
\Delta E=\frac42\left[\frac{(6.8995)^2}{22\times18}-\frac{16}{16\times12}\right]\text{eV}
=+0.0738\ \text{eV}.
$$

The hard-soft pairs now win. The largest charge transferred is 0.38 electrons, so this reversal does not come from leaving the range of the parabolas. The index itself is less well placed: for the soft acid its minimum lies at $n=7/6$, slightly outside that range, and $\omega$ is there an extrapolated quantity.

## Use in a calculation

1. Compute $I$ and $A$ for all four fragments at one level of theory and with one choice of geometries, and form $\mu=-(I+A)/2$ and $\eta=I-A$. Each fragment must be in the charge state that enters the reaction. A negative $A$, common for bases, means that the added electron is unbound, and the computed value then drifts towards zero as diffuse functions are added. At the Hartree–Fock level the vertical $A$ of water is $-4.9$ eV in cc-pVDZ and $-0.95$ eV in aug-cc-pVDZ, and that of F$^-$ is $-51$ and $-14$ eV. For such fragments $\mu$ and $\eta$ depend on the basis and have no converged value from this recipe.
2. Check that every hardness is positive and that $|D_{ij}|\le\eta_{A_i}+\eta_{B_j}$ for each pair. If the second condition fails, the predicted charge lies outside the interpolation range.
3. Evaluate $\Delta E$ from the general four-term expression. If the chemical potentials match within each class, the boxed form gives the same value with less cancellation.
4. If only the hard acid is out of line and $D+\delta>0$, compare its $\delta$ with $\delta_c$ to see how secure the sign is.

The sign obtained is that of the charge-transfer energy. Suppose each pair also has a further interaction energy $w_{ij}$, electrostatic or covalent, taken here as independent of the transferred charge. The reaction energy then gains

$$
\Delta w=w_{hh}+w_{ss}-w_{hs}-w_{sh}.
$$

If $w_{ij}=u_i+v_j$, a term from the acid plus a term from the base, every contribution appears once with each sign and $\Delta w=0$. A Coulomb energy between charged fragments contains a product of charges divided by a distance and does not in general have this form. In the matched example, a $\Delta w$ above $+0.086$ eV would be enough to reverse the reaction, although each pair energy is several times larger than that. The omitted term can also be the larger one. For LiCl + NaF → LiF + NaCl the four-term expression, with ions or with neutral atoms as fragments, gives less than 0.01 eV in size, whereas point charges at the experimental bond lengths give $\Delta w=-0.70$ eV and Hartree–Fock in def2-TZVP gives a reaction energy of $-0.40$ eV. An interaction that depends on $q$ cannot simply be added afterwards. The attraction $-q^2e^2/(4\pi\varepsilon_0R)$ of the transferred charges lowers each hardness sum by $2e^2/(4\pi\varepsilon_0R)$; at $R=5$ Å the matched example then gives $-0.34$ eV, against $-0.18$ eV if the term is added at the old charges. A prediction of equilibrium also needs the vibrational, thermal, entropic and solvation contributions, none of which the model contains.

## Numbers as computed

```
acid chemical potential: -7.0 eV
base chemical potential: -3.0 eV
difference D: 4.0 eV
hard acid: hardness 12.0 eV, I 13.0 eV, A 1.0 eV
soft acid: hardness 6.0 eV, I 10.0 eV, A 4.0 eV
hard base: hardness 10.0 eV, I 8.0 eV, A -2.0 eV
soft base: hardness 6.0 eV, I 6.0 eV, A 0.0 eV
hard acid + hard base: charge 0.1818 electrons, energy -0.3636 eV
hard acid + soft base: charge 0.2222 electrons, energy -0.4444 eV
soft acid + hard base: charge 0.2500 electrons, energy -0.5000 eV
soft acid + soft base: charge 0.3333 electrons, energy -0.6667 eV
total charge moved, products: 0.5152 electrons
total charge moved, reactants: 0.4722 electrons
extra charge moved: 0.0429 electrons
hard acid, soft base -> hard base: +0.0808 eV
soft acid, hard base -> soft base: -0.1667 eV
double exchange energy: -0.0859 eV
double exchange energy: -8.28 kJ/mol
integral over hardness rectangle: 0.0859 eV
random matched sets tested: 200
reversal threshold delta_c: 1.7446 eV
common acid electrophilicity: 4.0833 eV
hard acid potential at that value: -9.8995 eV
resulting mismatch delta: 2.8995 eV
largest charge moved in that case: 0.3833 electrons
exchange energy in that case: +0.0738 eV
```
